# Effective Diffusion of Small pH Disturbances in Fast Mobile Buffers: a numerical check

```python
# RESULT UNDER TEST
# Small pH disturbances in a solution with fast proton exchange diffuse with
#     D_eff = sum_j beta_j D_j / sum_j beta_j
# j runs over the proton carriers: free H+, free OH-, and buffer pairs HA/A.
# beta_j = ln(10) b_j is the buffer capacity of carrier j, D_j its diffusivity.
# Assumed: both forms of a pair diffuse equally, uniform buffer totals, and
# no electromigration. The effects of relaxing these are computed as well.
# Units: concentration mol/L, length um, time s, diffusivity um^2/s.
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

LN10 = np.log(10.0)
KW = 1e-14
PH0 = 7.0
C_PHOS, PK_PHOS = 0.010, 6.8        # mobile phosphate pair
C_DYE, PK_DYE = 0.005, 7.2          # fixed indicator groups
K_PHOS, K_DYE = 10**-PK_PHOS, 10**-PK_DYE
D_H, D_OH, D_PHOS, D_DYE = 9300.0, 5300.0, 860.0, 0.0
D_PHOS_ACID, D_PHOS_BASE = 960.0, 760.0
D_NA, D_CL = 1330.0, 2030.0
SALT = 0.100
K_ON, K_WATER = 1e10, 1e11          # recombination constants, L/(mol s)
FILM, LAYER, POLYMER = 100.0, 20.0, 0.10
D_CARRIER = np.array([D_H, D_OH, D_PHOS, D_DYE])


def carrier_weights(ph, c_phos=C_PHOS, c_dye=C_DYE):
    """b_j = beta_j/ln(10) for H+, OH-, phosphate, indicator."""
    h = 10.0**-ph
    return np.array([h, KW / h, c_phos * K_PHOS * h / (K_PHOS + h)**2,
                     c_dye * K_DYE * h / (K_DYE + h)**2])


def mean_diffusivity(weights, diffusivities=D_CARRIER):
    return weights @ diffusivities / weights.sum()


def proton_excess(ph):
    h = 10.0**-ph
    return h - KW / h + C_PHOS * h / (h + K_PHOS) + C_DYE * h / (h + K_DYE)


# --- capacities against the slope of the titration function
for ph in (4.0, 7.0, 10.0):
    step = 1e-4
    slope = -(proton_excess(ph + step) - proton_excess(ph - step)) / (2 * step)
    assert abs(slope / (LN10 * carrier_weights(ph).sum()) - 1) < 1e-5


# --- finite reaction rates: mass-action kinetics with diffusion
def exchange_fluxes(ph):
    h = 10.0**-ph
    return np.array([K_WATER * KW, K_ON * h * C_PHOS * K_PHOS / (K_PHOS + h),
                     K_ON * h * C_DYE * K_DYE / (K_DYE + h)])


def kinetic_length_squared(ph):
    b = carrier_weights(ph)
    d = mean_diffusivity(b)
    spread = (b[1:] * (D_CARRIER[1:] - d))**2 / exchange_fluxes(ph)
    return spread.sum() / (b.sum() * d)


def slowest_kinetic_rate(ph, k_squared):
    """Smallest decay rate of (H, OH, HA_phos, HA_dye) disturbances."""
    h = mp.mpf(10)**(-mp.mpf(ph))
    oh = mp.mpf(KW) / h
    m = mp.zeros(4, 4)
    for j in range(4):
        m[j, j] = mp.mpf(k_squared) * mp.mpf(float(D_CARRIER[j]))
    m[0, 0] += K_WATER * oh
    m[0, 1] += K_WATER * h
    m[1, 0] += K_WATER * oh
    m[1, 1] += K_WATER * h
    for row, total, acid_k in ((2, C_PHOS, K_PHOS), (3, C_DYE, K_DYE)):
        acid_k = mp.mpf(acid_k)
        base = mp.mpf(total) * acid_k / (acid_k + h)
        by_h, by_acid = K_ON * base, -K_ON * (h + acid_k)
        m[0, 0] += by_h
        m[0, row] += by_acid
        m[row, 0] -= by_h
        m[row, row] -= by_acid
    values = mp.eig(m, left=False, right=False)
    return min(mp.re(v) for v in values)


mp.mp.dps = 50
kinetic_checks = []
for ph in (4.0, 7.0, 10.0):
    b = carrier_weights(ph)
    d = mean_diffusivity(b)
    k2 = 1e-4 * np.min(exchange_fluxes(ph) / b[1:]) / D_H
    ratio = slowest_kinetic_rate(ph, k2) / mp.mpf(float(k2))
    assert abs(float(ratio) / d - 1) < 1e-3
    # The deficit is far above the 1e-16 rounding of d only if k2*l2 is
    # large enough, so it is formed from two wave numbers instead.
    ratio_2 = slowest_kinetic_rate(ph, 2 * k2) / mp.mpf(float(2 * k2))
    deficit = float((ratio - ratio_2) / mp.mpf(float(k2))) / d
    assert abs(deficit / kinetic_length_squared(ph) - 1) < 1e-2
    kinetic_checks.append((ph, d, float(ratio)))

# --- main example
b0 = carrier_weights(PH0)
B0 = b0.sum()
d_eff = mean_diffusivity(b0)
k_film = np.pi / (2 * FILM)
tau = 1 / (k_film**2 * d_eff)
d_no_dye = mean_diffusivity(carrier_weights(PH0, c_dye=0.0))
d_water = mean_diffusivity(carrier_weights(PH0, 0.0, 0.0))
free_share = (b0[:2] @ D_CARRIER[:2]) / (b0 @ D_CARRIER)

# --- nonlinear film: species fluxes, pH found from the local proton excess
ph_table = np.linspace(9.0, 5.0, 200001)
excess_table = proton_excess(ph_table)
CELLS = 40
dx = FILM / CELLS
nodes = np.arange(CELLS) * dx


def film_rate(_, excess):
    ph = np.append(np.interp(excess, excess_table, ph_table), PH0)
    h = 10.0**-ph
    carried = (D_H * h - D_OH * KW / h + D_PHOS * C_PHOS * h / (h + K_PHOS)
               + D_DYE * C_DYE * h / (h + K_DYE))
    extended = np.concatenate(([carried[1]], carried))
    return (extended[2:] - 2 * extended[1:-1] + extended[:-2]) / dx**2


def wall_fraction(start):
    """Share of the pH disturbance left at the sealed wall after tau."""
    initial = proton_excess(PH0 + start * np.cos(k_film * nodes))
    run = solve_ivp(film_rate, (0, tau), initial, method="LSODA",
                    rtol=1e-9, atol=1e-12, lband=1, uband=1)
    assert run.success
    return (np.interp(run.y[0, -1], excess_table, ph_table) - PH0) / start


small_left = wall_fraction(0.001)
assert abs(small_left * np.e - 1) < 2e-3
up_left, down_left = wall_fraction(1.0), wall_fraction(-1.0)

# --- all ions, linearized: unequal diffusivities and electromigration
# species: H, OH, phosphate acid, phosphate base, dye acid, dye base, Na, Cl
CHARGE = np.array([1, -1, -1, -2, 0, -1, 1, -1.0])
TOTALS = np.array([[1, -1, 1, 0, 1, 0, 0, 0], [0, 0, 1, 1, 0, 0, 0, 0],
                   [0, 0, 0, 0, 1, 1, 0, 0], [0, 0, 0, 0, 0, 0, 1, 0],
                   [0, 0, 0, 0, 0, 0, 0, 1.0]])


def speciate(x):
    """x = (ln(h/h0), phosphate total, dye total, Na, Cl)."""
    h = 10.0**-PH0 * np.exp(x[0])
    tp, td = h / (h + K_PHOS), h / (h + K_DYE)
    return np.array([h, KW / h, x[1] * tp, x[1] * (1 - tp),
                     x[2] * td, x[2] * (1 - td), x[3], x[4]])


def ion_model(d_acid, d_base, salt, dye, migration):
    """Diffusion matrix for x, an HCl disturbance, and sum z^2 D c."""
    x = np.array([0, C_PHOS, dye, 0, salt], dtype=complex)
    x[3] = -(CHARGE @ speciate(x))
    conc = speciate(x).real
    response = np.empty((8, 5))
    for col in range(5):
        shifted = x.copy()
        shifted[col] += 1e-30j
        response[:, col] = speciate(shifted).imag / 1e-30
    d = np.array([D_H, D_OH, d_acid, d_base, 0, 0, D_NA, D_CL])
    conduct = np.sum(CHARGE**2 * d * conc)
    flux = d[:, None] * response
    if migration:
        potential = -(CHARGE * d) @ response / conduct
        flux = flux + np.outer(CHARGE * d * conc, potential)
    storage = TOTALS @ response
    matrix = np.linalg.solve(storage, TOTALS @ flux)
    start = np.array([1, 0, 0, 0, storage[0, 0]])
    return matrix, start, conduct


def initial_and_left(model):
    matrix, start, _ = model
    return (matrix @ start)[0], (expm(-matrix / d_eff) @ start)[0]


equal = initial_and_left(ion_model(D_PHOS, D_PHOS, SALT, C_DYE, False))
assert abs(equal[0] / d_eff - 1) < 1e-9 and abs(equal[1] * np.e - 1) < 1e-9

theta = 10**-PH0 / (10**-PH0 + K_PHOS)
d_cross = (1 - theta) * D_PHOS_ACID + theta * D_PHOS_BASE
d_unequal = mean_diffusivity(b0, np.array([D_H, D_OH, d_cross, D_DYE]))
unequal = initial_and_left(
    ion_model(D_PHOS_ACID, D_PHOS_BASE, SALT, C_DYE, False))
assert abs(unequal[0] / d_unequal - 1) < 1e-9

# phosphate alone: the coupled pH and phosphate-total modes
alone = ion_model(D_PHOS_ACID, D_PHOS_BASE, SALT, 0.0, False)[0]
pair_modes = np.sort(np.linalg.eigvals(alone[:2, :2]).real)
assert np.allclose(pair_modes, [D_PHOS_BASE, D_PHOS_ACID], atol=2.0)

migration = {}
for salt in (SALT, 0.001):
    model = ion_model(D_PHOS, D_PHOS, salt, C_DYE, True)
    migration[salt] = initial_and_left(model)
    formula = d_eff * (1 + B0 * (D_CL - d_eff) / model[2])
    assert abs(migration[salt][0] / formula - 1) < 1e-9
both = initial_and_left(
    ion_model(D_PHOS_ACID, D_PHOS_BASE, SALT, C_DYE, True))

# --- stagnant bath layer, quasi-steady, same mobile carriers as the film
root = brentq(lambda x: x * np.sin(x) - FILM / LAYER * np.cos(x),
              1e-6, np.pi / 2)
layer_factor = (np.pi / 2 / root)**2
n = 300
w = FILM / n
lap = np.diag(np.full(n, 2.0)) - np.eye(n, k=1) - np.eye(n, k=-1)
lap[0, 0] = 1.0
lap[-1, -1] = 1.0 + w / (w / 2 + LAYER)
lowest = np.linalg.eigvalsh(lap / w**2)[0]
assert abs(lowest * FILM**2 / root**2 - 1) < 1e-3

# --- obstruction by polymer and Donnan shift by fixed indicator charge
obstruction = ((1 - POLYMER) / (1 + POLYMER))**2
fixed_charge = -C_DYE * K_DYE / (K_DYE + 10**-PH0)
bath = speciate(np.array([0, C_PHOS, 0, 0, SALT]))
bath[6] = -(CHARGE @ bath)
donnan = brentq(lambda r: np.sum(CHARGE * bath * r**CHARGE) + fixed_charge,
                0.5, 2.0)
donnan_shift = -np.log10(donnan)
l2 = kinetic_length_squared(PH0)

print(f"pH {PH0:.1f}; film thickness {FILM:.0f} um")
print(f"phosphate {C_PHOS*1e3:.0f} mM, pKa {PK_PHOS}")
print(f"fixed indicator {C_DYE*1e3:.0f} mM, pKa {PK_DYE}")
print(f"NaCl {SALT*1e3:.0f} mM; Kw {KW:.0e} M^2")
print(f"D of H+, OH-: {D_H:.0f}, {D_OH:.0f} um^2/s")
print(f"D of phosphate (common), indicator: {D_PHOS:.0f}, {D_DYE:.0f} um^2/s")
print(f"D of Na+, Cl-: {D_NA:.0f}, {D_CL:.0f} um^2/s")
for name, weight in zip(("H+", "OH-", "phosphate", "indicator"), b0):
    print(f"capacity {name}: {LN10*weight*1e3:.4g} mM per pH unit")
print(f"total capacity: {LN10*B0*1e3:.4g} mM per pH unit")
print(f"sum beta_j D_j: {LN10*1e3*(b0 @ D_CARRIER):.1f} mM um^2/s per pH")
print(f"D_eff: {d_eff:.1f} um^2/s = {d_eff*1e-8:.3e} cm^2/s")
print(f"slowest decay time of film: {tau:.2f} s")
print(f"flux share of free H+ and OH-: {100*free_share:.3f} %")
print(f"D_eff without indicator: {d_no_dye:.1f} um^2/s")
print(f"decay time without indicator: {tau*d_eff/d_no_dye:.2f} s")
print(f"D_eff of unbuffered water: {d_water:.0f} um^2/s")
print(f"decay time of unbuffered water: {tau*d_eff/d_water:.3f} s")
for ph, d, measured in kinetic_checks:
    print(f"pH {ph:.0f}: mean {d:.2f}, kinetic mode {measured:.2f} um^2/s")
print(f"rate constants: buffers {K_ON:.0e}, water {K_WATER:.0e} L/(mol s)")
print(f"kinetic length l: {np.sqrt(l2):.3f} um")
print(f"kinetic correction k^2 l^2 in film: {k_film**2*l2:.2e}")
print(f"1/e for comparison: {np.exp(-1):.4f}")
print(f"left after decay time, start +0.001 pH: {small_left:.4f}")
print(f"left after decay time, start +1 pH: {up_left:.4f}")
print(f"left after decay time, start -1 pH: {down_left:.4f}")
print(f"phosphate acid, base D: {D_PHOS_ACID:.0f}, {D_PHOS_BASE:.0f} um^2/s")
print(f"acid fraction theta of phosphate: {theta:.4f}")
print(f"crosswise mean D of phosphate: {d_cross:.1f} um^2/s")
print(f"unequal D: initial D {unequal[0]:.1f} um^2/s, left {unequal[1]:.4f}")
print(f"phosphate alone, modes: {pair_modes[0]:.1f}, {pair_modes[1]:.1f} um^2/s")
for salt, (first, left) in migration.items():
    print(f"migration, {salt*1e3:.0f} mM NaCl: initial D {first:.1f} um^2/s, "
          f"left {left:.4f}")
print(f"unequal D and migration: initial D {both[0]:.1f} um^2/s, "
      f"left {both[1]:.4f}")
print(f"polymer fraction {POLYMER:.2f}: D factor {obstruction:.3f}")
print(f"decay time with obstruction: {tau/obstruction:.2f} s")
print(f"stagnant layer {LAYER:.0f} um: root x {root:.4f}")
print(f"decay time with stagnant layer: {tau*layer_factor:.2f} s")
print(f"fixed charge: {fixed_charge*1e3:.2f} mM")
print(f"Donnan shift of film pH: {donnan_shift:.4f}")
print("all good")
```

Running it gives:

```
pH 7.0; film thickness 100 um
phosphate 10 mM, pKa 6.8
fixed indicator 5 mM, pKa 7.2
NaCl 100 mM; Kw 1e-14 M^2
D of H+, OH-: 9300, 5300 um^2/s
D of phosphate (common), indicator: 860, 0 um^2/s
D of Na+, Cl-: 1330, 2030 um^2/s
capacity H+: 0.0002303 mM per pH unit
capacity OH-: 0.0002303 mM per pH unit
capacity phosphate: 5.462 mM per pH unit
capacity indicator: 2.731 mM per pH unit
total capacity: 8.193 mM per pH unit
sum beta_j D_j: 4700.5 mM um^2/s per pH
D_eff: 573.7 um^2/s = 5.737e-06 cm^2/s
slowest decay time of film: 7.06 s
flux share of free H+ and OH-: 0.072 %
D_eff without indicator: 860.5 um^2/s
decay time without indicator: 4.71 s
D_eff of unbuffered water: 7300 um^2/s
decay time of unbuffered water: 0.555 s
pH 4: mean 7932.66, kinetic mode 7932.57 um^2/s
pH 7: mean 573.71, kinetic mode 573.71 um^2/s
pH 10: mean 4688.40, kinetic mode 4688.39 um^2/s
rate constants: buffers 1e+10, water 1e+11 L/(mol s)
kinetic length l: 0.393 um
kinetic correction k^2 l^2 in film: 3.80e-05
1/e for comparison: 0.3679
left after decay time, start +0.001 pH: 0.3680
left after decay time, start +1 pH: 0.3208
left after decay time, start -1 pH: 0.2862
phosphate acid, base D: 960, 760 um^2/s
acid fraction theta of phosphate: 0.3869
crosswise mean D of phosphate: 882.6 um^2/s
unequal D: initial D 588.8 um^2/s, left 0.3613
phosphate alone, modes: 760.2, 960.3 um^2/s
migration, 100 mM NaCl: initial D 581.4 um^2/s, left 0.3639
migration, 1 mM NaCl: initial D 631.1 um^2/s, left 0.3464
unequal D and migration: initial D 594.6 um^2/s, left 0.3569
polymer fraction 0.10: D factor 0.669
decay time with obstruction: 10.55 s
stagnant layer 20 um: root x 1.3138
decay time with stagnant layer: 10.10 s
fixed charge: -1.93 mM
Donnan shift of film pH: -0.0034
all good
```
